# Choosing the Courant number and grid in upwind reactor transport

A precursor is switched on abruptly at the inlet of a tube 60 cm long. The gas moves at 58.27 cm/s, and the transport equation contains no diffusion. The outlet concentration should jump from zero to its full value after 1.03 s. Computed with the explicit upwind scheme on 60 intervals, at half the largest permitted time step, it instead takes 0.240 s to climb from 10 % to 90 %. That rise time is a property of the grid and the time step. This guide derives its size, shows how it depends on the two settings a flow program offers, the node spacing and the Courant number, and turns the result into rules for choosing them.

## What the setting controls

Let \(c(x,t)\) be the precursor concentration, carried at constant velocity \(u>0\):

\[
c_t+u\,c_x=0 .
\]

Subscripts \(x\) and \(t\) denote derivatives. Nodes lie at \(x_j=j\,\Delta x\) and times at \(t_n=n\,\Delta t\). The scheme takes a forward difference in time and looks upstream for the space derivative:

\[
\frac{c_j^{n+1}-c_j^n}{\Delta t}+u\,\frac{c_j^n-c_{j-1}^n}{\Delta x}=0 .
\]

Multiplying by \(\Delta t\) and defining the Courant number \(C=u\Delta t/\Delta x\), the number of intervals the gas crosses per step, gives

\[
c_j^{n+1}=(1-C)\,c_j^n+C\,c_{j-1}^n. \tag{1}
\]

## Why C must not exceed one

A linear scheme is monotone if raising any old value never lowers a new one, which means that every weight is non-negative. In (1) this holds if and only if \(0\le C\le1\). The upper limit is included: at \(C=1\) the profile moves by one node per step, unchanged.

Within this range each new value is an average of two old ones, so no new maximum or minimum can appear. The differences \(\delta_j=c_j-c_{j-1}\) obey the same rule, as subtracting (1) at neighbouring nodes shows:

\[
\delta_j^{n+1}=(1-C)\delta_j^n+C\delta_{j-1}^n .
\]

If all \(\delta_j\) have one sign, they keep it, so a rising front stays a rising front. For a profile that is constant far away on both sides, taking absolute values and summing over \(j\) gives

\[
\sum_j|\delta_j^{n+1}|\le(1-C)\sum_j|\delta_j^n|+C\sum_j|\delta_{j-1}^n|=\sum_j|\delta_j^n| ,
\]

so the total variation cannot grow.

For \(C>1\) the weight \(1-C\) is negative. Take a front with \(c_j=1\) for \(j\le0\) and zero beyond. After one step \(c_1=C\), which is already an overshoot. The shortest wave, \(c_j=(-1)^j\), is multiplied by \((1-C)-C=1-2C\) per step, whose modulus exceeds one. At \(C=1.1\) the factor is −1.20, and the maximum of the front is 1.100 after one step and 6.727 after twenty.

## Where the diffusivity comes from

Insert a smooth function into (1) and expand about \((x_j,t_n)\):

\[
\Delta t\,c_t+\tfrac12\Delta t^2c_{tt}+\dots=-C\left(\Delta x\,c_x-\tfrac12\Delta x^2c_{xx}+\dots\right).
\]

Divide by \(\Delta t\) and use \(C\Delta x/\Delta t=u\):

\[
c_t+u\,c_x=\tfrac12u\,\Delta x\,c_{xx}-\tfrac12\Delta t\,c_{tt}+\dots
\]

The omitted terms are of second order in the steps. To leading order \(c_t=-u\,c_x\), hence \(c_{tt}=-u\,c_{xt}=u^2c_{xx}\). Since \(u^2\Delta t=u\,\Delta x\,C\), the two terms on the right combine into

\[
c_t+u\,c_x=D_{\rm num}c_{xx}+\dots,\qquad
D_{\rm num}=\frac{u\,\Delta x\,(1-C)}{2}. \tag{2}
\]

The upstream difference spreads the profile, and the forward time step partly undoes this. A smaller time step therefore leaves more smearing at a given spacing.

### The spread of a pulse obeys (2) without approximation

The expansion assumes a smooth profile, which a switched precursor does not have. A second argument removes that restriction. Read (1) as a rule for parcels: in each step a parcel moves one node downstream with probability \(C\) and otherwise stays. A non-negative pulse, divided by its sum, is then the distribution of parcel positions.

The displacement \(B\) in one step, in node units, is 1 with probability \(C\) and 0 otherwise. Its mean is \(C\). Because \(B^2=B\), its variance is \(C-C^2=C(1-C)\). Successive displacements are independent, so means and variances add. Per step the pulse centre moves by \(C\Delta x=u\Delta t\), the correct distance, and the variance grows by

\[
C(1-C)\Delta x^2=u\,\Delta t\,\Delta x(1-C)=2D_{\rm num}\Delta t .
\]

This is the growth law of a diffusing pulse. It holds for any non-negative pulse of finite extent on a uniform grid, however jagged, as long as the pulse has not reached a boundary.

The pulse shape is not Gaussian at first. The third central moment of \(B\) is

\[
C(1-C)^3-(1-C)C^3=C(1-C)(1-2C),
\]

and this also adds from step to step. A pulse that starts on one node therefore has skewness \((1-2C)/\sqrt{nC(1-C)}\) after \(n\) steps, which fades as \(n\) grows.

The law was tested by marching an irregular pulse, initially 12 nodes wide, for 200 steps with \(\Delta x=1\) cm and \(u=58.27\) cm/s. Half the growth rate of its variance gave:

| \(C\) | measured \(D_{\rm num}\) (cm²/s) |
|---|---|
| 0.10 | 26.22 |
| 0.50 | 14.57 |
| 0.90 | 2.91 |
| 1.00 | 0.00 |

For \(C=0.5\), equation (2) gives \(58.27\times1\times0.5/2=14.57\) cm²/s. Reducing the time step fivefold, from \(C=0.5\) to \(C=0.1\), raises the numerical diffusivity by a factor of 1.8.

### Short waves decay at another rate

For a wave \(e^{ikx}\) let \(\theta=k\Delta x\). Each step multiplies it by \(g=1-C+Ce^{-i\theta}\), so

\[
|g|^2=(1-C)^2+C^2+2C(1-C)\cos\theta=1-4C(1-C)\sin^2\frac{\theta}{2}.
\]

Define the wave's own diffusivity by \(D_{\rm wave}=-\ln|g|/(k^2\Delta t)\), and write \(q=C(1-C)\). With \(\sin^2(\theta/2)=\theta^2/4-\theta^4/48+\dots\) and \(-\tfrac12\ln(1-y)=y/2+y^2/4+\dots\), where \(y=q\theta^2-q\theta^4/12\),

\[
-\ln|g|=\frac{q\theta^2}{2}\left[1-\frac{(1-6q)\theta^2}{12}+\dots\right].
\]

The prefactor corresponds to \(D_{\rm num}\), because \(q\Delta x^2/(2\Delta t)=D_{\rm num}\). At \(C=0.5\) the bracket is \(1+\theta^2/24\). A wave spanning 40 nodes has \(D_{\rm wave}/D_{\rm num}=1.0010\), and one spanning 4 nodes has 1.1237. The shortest wave, two nodes long, has \(g=1-2C=0\) at this \(C\) and vanishes in one step, so its \(D_{\rm wave}\) is infinite. At \(C=0.5\), equation (2) thus describes long waves well and fails for the shortest, although the variance of a whole pulse follows it without error.

## What a switched front looks like

Start again from \(c_j=1\) for \(j\le0\) and zero beyond. After \(n\) steps \(c_j^n\) is the probability that \(n\) displacements add up to at least \(j\). When \(nC(1-C)\gg1\), the central limit theorem replaces their sum by a Gaussian variable of mean \(nC\) and variance \(nC(1-C)\). "At least \(j\)" for an integer becomes "above \(j-\tfrac12\)" for a continuous variable, so

\[
c\simeq\frac12\,{\rm erfc}\!\left[\frac{x-ut-\Delta x/2}{\sqrt{4D_{\rm num}t}}\right].
\]

The shift \(\Delta x/2\) also has a plain meaning: the initial jump lies between nodes 0 and 1. At half transit in the example, after 60 steps, the standard deviation of the front is \(\sqrt{60\times0.25}=3.87\) intervals, or 3.87 cm. The computed profile differs from this formula by at most 0.0005 of the full step. Agreement this close is special to \(C=0.5\), where the skewness found above is zero; at other Courant numbers the leading error is proportional to the skewness.

## The error in residence time

An engineer sees the smearing at the outlet, as a spread of arrival times. Let the outlet be node \(N\), with \(L=N\Delta x\), and hold the inlet node at 1 from time zero. Then \(c_N^n\) is the probability that a parcel starting at node 0 has made \(N\) advances within \(n\) steps.

Let \(T\) be the number of steps needed for one advance, with mean \(m\) and variance \(v\). One step is always spent. With probability \(1-C\) it fails, and the wait starts afresh. Thus \(T=1+MT'\), where \(T'\) is an independent copy of \(T\), and \(M\) is 1 with probability \(1-C\) and 0 otherwise. The mean obeys

\[
m=1+(1-C)m\quad\Rightarrow\quad m=\frac1C .
\]

The variance is the mean variance at given \(M\) plus the variance of the mean at given \(M\):

\[
v=(1-C)v+C(1-C)m^2\quad\Rightarrow\quad v=\frac{1-C}{C^2}.
\]

The \(N\) waits are independent. With \(\Delta t=C\Delta x/u\), the mean arrival time is \(N\Delta t/C=L/u=\tau\), which is correct, and the variance is

\[
\sigma_t^2=N\Delta t^2\,\frac{1-C}{C^2}=\frac{L\,\Delta x(1-C)}{u^2}=\frac{2D_{\rm num}L}{u^3}=\tau^2\,\frac{1-C}{N}. \tag{3}
\]

For the opening example \(\sigma_t=1.0298\ \text{s}\times\sqrt{0.5/60}=0.0940\) s, equal to the value found from the computed outlet curve. A Gaussian rises from 10 % to 90 % in 2.563 standard deviations, here 0.241 s, which accounts for the observed 0.240 s.

At fixed \(C\), \(\sigma_t\) falls only as the square root of the spacing. Grids of 60, 120 and 240 intervals at \(C=0.5\) gave 0.0940, 0.0665 and 0.0470 s. Halving the smearing time takes four times the nodes and four times the steps, hence sixteen times the work.

The limit \(C\to0\) at fixed spacing shows what an over-cautious time step computes. Equation (1) becomes

\[
\frac{dc_j}{dt}=\frac{u}{\Delta x}\,(c_{j-1}-c_j),
\]

the balance of a perfectly stirred tank with mean residence time \(\Delta x/u\). The tube has turned into \(N\) stirred tanks in series, with \(\sigma_t=\tau/\sqrt N\). Reducing \(\Delta t\) further does not restore plug flow.

## Comparing with the dispersion of the real tube

Whether the numerical spread matters depends on the physical one. In laminar flow through a tube of radius \(a\), gas on the axis outruns gas at the wall, while radial diffusion with molecular diffusivity \(D\) exchanges the two. Put \(\rho=r/a\). The velocity relative to the mean is \(w=2u(1-\rho^2)-u=u(1-2\rho^2)\). Let \(\bar c\) be the radial mean and \(c'\) the small deviation from it. Once radial mixing has had time to act, diffusion balances the relative flow:

\[
\frac{D}{a^2}\frac1\rho\frac{\partial}{\partial\rho}\left(\rho\frac{\partial c'}{\partial\rho}\right)=w\,\bar c_x
\quad\Rightarrow\quad
\frac{\partial c'}{\partial\rho}=\frac{a^2u\,\bar c_x}{2D}\,(\rho-\rho^3).
\]

The integration used \(\int_0^\rho s(1-2s^2)\,ds=(\rho^2-\rho^4)/2\). This vanishes at \(\rho=1\), so no gas enters the wall. The extra axial flux is the radial average of \(wc'\). Integrating by parts, with boundary terms that vanish for the same reason,

\[
2\int_0^1\rho\,w\,c'\,d\rho=-u\int_0^1(\rho^2-\rho^4)\frac{\partial c'}{\partial\rho}d\rho
=-\frac{a^2u^2\bar c_x}{2D}\int_0^1\rho^3(1-\rho^2)^2d\rho .
\]

The last integral is 1/24. Adding molecular diffusion along the axis gives the Taylor–Aris dispersion coefficient

\[
K=D\left[1+\frac{1}{48}\left(\frac{ua}{D}\right)^2\right].
\]

With \(a=1.0\) cm and \(D=4.00\) cm²/s, a rough value treated as exact so that the numerical effects can be compared, \(ua/D=14.57\) and \(K=21.68\) cm²/s. The radial mixing time, which is the decay time \(a^2/(14.7D)\) of the slowest axisymmetric radial variation, is 0.017 s. This is far below the residence time, as the derivation requires. The numerical diffusivity is 3.64 times the molecular one and 0.67 of \(K\), so on the 60-interval grid at \(C=0.5\) the numerical spread is comparable with the physical one and must be reduced or corrected for.

### Both spreads in one calculation

Add \(Kc_{xx}\) to the right side of the transport equation, treat it with the explicit central difference, and let \(d=K\Delta t/\Delta x^2\):

\[
c_j^{n+1}=(C+d)\,c_{j-1}^n+(1-C-2d)\,c_j^n+d\,c_{j+1}^n .
\]

Monotonicity now requires \(C+2d\le1\), a tighter limit than before. At \(C=0.5\), \(d=0.30\), a unit spike falls to −0.10 in one step.

A parcel moves \(+1\) with probability \(C+d\) and \(-1\) with probability \(d\). Its mean displacement is \(C\), its mean square \(C+2d\), and its variance

\[
C+2d-C^2=2d+C(1-C)=\frac{2(K+D_{\rm num})\Delta t}{\Delta x^2}.
\]

The two diffusivities add. For the outlet, follow the weights backwards from node \(N\): \(c_N^n\) is the probability that a walk stepping upstream with probability \(C+d\) and downstream with \(d\) reaches the inlet within \(n\) steps. To gain one node it spends one step and then has \(M=0\), 1 or 2 nodes still to gain, with probabilities \(C+d\), \(1-C-2d\) and \(d\). Since \(M\) is one minus the displacement, its mean is \(1-C\) and its variance \(C+2d-C^2\). The remaining wait is a sum of \(M\) independent copies of \(T\), with mean \(Mm\) and variance \(Mv\) at given \(M\). Averaging over \(M\) as before gives \(m=1+(1-C)m\), so \(m=1/C\), and

\[
v=(1-C)v+\frac{C+2d-C^2}{C^2}\quad\Rightarrow\quad v=\frac{C+2d-C^2}{C^3}.
\]

Multiplying by \(N\Delta t^2\) and using \(\Delta t=C\Delta x/u\),

\[
\sigma_t^2=\frac{2(K+D_{\rm num})L}{u^3}. \tag{4}
\]

This assumes that the grid continues well beyond the outlet. In the example \(d=0.1861\) and \(C+2d=0.872\), so the scheme is monotone. The measured total diffusivity is 36.25 cm²/s, the sum of 21.68 and 14.57. The outlet standard deviation is 0.1483 s, against 0.1147 s for \(K\) alone: 29 % too large.

## Choosing the settings

**Pure convection, uniform velocity and grid.** Take \(C\) as close to 1 as the program allows, without exceeding it. If \(C\) is fixed by other needs, (3) gives the number of intervals for a tolerated relative spread: \(N=(1-C)(\tau/\sigma_t)^2\).

**Known dispersion, refined grid.** Since \(D_{\rm num}\le u\Delta x/2\), the choice \(\Delta x\le0.2K/u\) keeps the numerical part below a tenth of \(K\). The condition \(C+2d\le1\) then limits the step to

\[
\Delta t\le\frac{1}{u/\Delta x+2K/\Delta x^2}.
\]

Here this means 807 intervals and \(\Delta t=0.116\) ms, with \(C=0.091\) and a measured excess of 9.1 % over \(K\). A transit takes about 8900 steps instead of 120.

**Known dispersion, coarse grid.** Because the diffusivities add, one may enter \(K-D_{\rm num}\) in place of \(K\). By (4) the mean and variance of the arrival time are then those of the physical \(K\). In the example the entry is \(21.68-14.57\approx7.1\) cm²/s, on 60 intervals. The remedy needs constant \(u\), a uniform grid, \(K\ge D_{\rm num}\) and a time step that satisfies \(C+2d\le1\), with \(d\) computed from the entered value. Here that sum is 0.62. Only the mean and variance are matched: the skewness of the arrival time is 0.41 on this grid against 0.33 for the continuous equation, and the outlet curves differ by up to 0.02 of the full step. If \(K<D_{\rm num}\), the entry is negative, so is the weight of \(c_{j+1}\), and monotonicity is lost.

**A check by halving the spacing.** For constant \(u\) and a uniform grid, repeat the calculation with half the spacing at the same \(C\). By (4), the outlet variance falls by half of its numerical part, so twice the drop is the numerical part of the first run's variance. With explicit dispersion, halving the spacing at fixed \(C\) doubles \(d\), so the first run must satisfy \(C+4d\le1\). In the example this sum is 1.24 at \(C=0.5\); both runs would need \(C\le0.40\).

## The example beside a real reactor

The tube represents the cold feed section of a small research reactor for metal-organic vapour phase epitaxy, carrying dilute trimethylgallium in hydrogen. The flow is 1.0 slm at 76 Torr and 300 K, or 183 cm³/s, which divided by the cross-section \(\pi\) cm² gives the velocity used. The precursor diffusivity, hydrogen viscosity and growth rate are rough values. Growth at the full 0.5 nm/s throughout the spurious rise would give 0.12 nm of film, the value in the output, which is less than one GaAs monolayer (roughly 0.3 nm). This is not the error in the final thickness. If growth is proportional to concentration, precursor that arrives too early makes up for precursor that arrives too late, because the mean arrival time is correct. Once the front has passed, the numerical smearing therefore leaves no thickness error, apart from at most one time step's growth (0.004 nm here), which depends on how the growth is summed over the steps. It does matter when the calculation is used to time short pulses or purges. With a Gaussian spread of arrival times, a pulse lasting \(3\sigma_t\) peaks at 87 % of the full concentration, and one lasting \(\sigma_t\) at only 38 %. The Reynolds number of about 11 supports laminar flow, and the pressure drop of 0.002 Torr is negligible. The plug-flow assumption already fails within the cold tube, where \(K\) alone gives a spread of 0.115 s in the one-dimensional model. The full axisymmetric problem with a uniform step at the inlet gives 0.114 s, and the mean arrival at the wall is about 0.015 s later than \(L/u\). Constant velocity fails in the hot zone: at 900 K and unchanged mass flow and pressure the gas moves three times faster. A tube entirely at that temperature would have a residence time of 0.34 s, and the same \(\Delta t\) and \(\Delta x\) would give \(C=1.5\), beyond the monotone range. Conservation of precursor fails there too. With the cold-gas values, a wall that absorbs every arriving molecule would reduce the concentration by a factor \(e\) every 4.0 cm, so the model has to end before the deposition zone. Valve switching time and adsorption on the cold wall are not included. The inputs and the main computed values are in the numerical output below.

## Values computed for the example and the checks

```
tube radius 1.0 cm, length 60 cm
H2 flow 1.0 slm, 76 Torr, 300 K
actual volume flow 183.0 cm3/s
mean velocity u 58.27 cm/s
residence time L/u 1.0298 s
intervals N 60, dx 1.00 cm, C 0.50
time step 8.581 ms
D_num from formula 14.57 cm2/s
C=1.1, step front: maximum after 1 step 1.100
C=1.1, step front: maximum after 20 steps 6.727
C=1.1, shortest wave: factor per step -1.20
C=0.10: measured D_num 26.220 cm2/s
C=0.25: measured D_num 21.850 cm2/s
C=0.50: measured D_num 14.567 cm2/s
C=0.75: measured D_num 7.283 cm2/s
C=0.90: measured D_num 2.913 cm2/s
C=1.00: measured D_num 0.000 cm2/s
wave of 40 nodes: D_wave/D_num 1.0010
wave of 4 nodes: D_wave/D_num 1.1237
front at half transit: std 3.87 cm
front minus erfc, largest difference 0.00046
N=60: outlet mean 1.0298 s, std 0.0940 s
N=120: outlet mean 1.0298 s, std 0.0665 s
N=240: outlet mean 1.0298 s, std 0.0470 s
N=60: 10-90 % rise time 0.240 s
growth rate 0.5 nm/s
film grown during the rise 0.120 nm
molecular diffusivity 4.00 cm2/s
radial Peclet number u a/D 14.57
Taylor-Aris K: formula 21.68 cm2/s
Taylor-Aris K: eigenvalue 21.68 cm2/s
radial mixing time 0.0170 s
D_num/D_molecular 3.64, D_num/K 0.672
with K: d 0.1861, C+2d 0.8721
with K: measured total diffusivity 36.25 cm2/s
outlet std, K alone 0.1147 s
outlet std, K and upwind error 0.1483 s
C=0.5, d=0.30: unit spike falls to -0.10
fine grid: N 807, dx 0.0743 cm
fine grid: largest dt 0.1159 ms, C 0.0908
fine grid: measured excess over K 9.08 %
Reynolds number 10.6
pressure drop 0.00189 Torr
residence time if all gas at 900 K 0.343 s
absorbing wall: 1/e length 3.98 cm
```
